# Exponential Band Tails and the Low-Temperature Plateau of Subthreshold Swing

**Q.** The subthreshold swing of a transistor is the gate voltage needed to change the current tenfold. For a sharp band edge and little channel charge it is proportional to temperature. Why should a band tail change that?

**A.** The swing has two ingredients, and a tail can alter both. The first is how far the gate moves the Fermi level; the second is how fast the current responds to that motion.

Take an n-type two-dimensional channel. Let $\mu$ be the Fermi level measured from the band edge, negative below threshold, $n$ the electron density per area, and $q>0$ the elementary charge. The gate couples through $C_{ox}$; a back electrode at fixed voltage couples through $C_b$. All capacitances are per area. If $\psi$ is the channel potential, charge balance reads

$$C_{ox}(V_g-V_0-\psi)=C_b\psi+qn ,$$

where $V_0$ collects constants. Raising $\psi$ lowers the band edge, so $\mu=q\psi+\text{const}$. Solving for $V_g$ and differentiating gives

$$\frac{dV_g}{d\mu}=\frac{m}{q}+\frac{q}{C_{ox}}\frac{dn}{d\mu},\qquad m=1+\frac{C_b}{C_{ox}} .$$

The last term is the quantum capacitance $C_q=q^2\,dn/d\mu$ at work: $dV_g/d\mu=(m+C_q/C_{ox})/q$.

Suppose for now that the current $I$ is proportional to $n$. Define the slope energy $S=n/(dn/d\mu)$, so that $d\ln I/d\mu=1/S$. Since $d\log_{10}I=d\ln I/\ln 10$,

$$SS=\frac{dV_g}{d\log_{10}I}=\ln 10\;S\,\frac{dV_g}{d\mu}
=\ln 10\left[\frac{mS}{q}+\frac{qn}{C_{ox}}\right].$$

For a sharp band edge and Boltzmann statistics, $n\propto e^{\mu/kT}$ and $S=kT$. That is the origin of the proportionality. A tail can change $S$.

**Q.** You assumed that current follows density. Electrons in a tail may be much less mobile than band electrons.

**A.** It is an assumption, and the result depends on it. Write the density of states as

$$D(E)=\begin{cases}D_0e^{E/W}, & E<0\\ D_0, & E>0,\end{cases}$$

with a tail width $W$ that does not depend on temperature, as for static disorder. The tail is in equilibrium with the contacts. For transport through states at their own energy, the sheet conductivity is

$$\sigma=\int s(E)\left(-\frac{\partial f}{\partial E}\right)dE,\qquad f=\frac{1}{1+e^{(E-\mu)/kT}} .$$

Let $N(E)=\int_{-\infty}^{E}D\,dE'$ count the states below $E$, and choose $s(E)=q\,b\,N(E)$ with constant $b$. Integration by parts gives

$$\sigma=-qb\,[Nf]_{-\infty}^{\infty}+qb\int Df\,dE=qbn .$$

The boundary term vanishes because $N\to0$ at the bottom and $f$ decays exponentially at the top. So $b$ is a mobility shared by tail and band. At small drain voltage the current is then proportional to $n$. I keep this choice first and drop it later.

**Q.** Then show me that cooling cannot make the current steeper without limit.

**A.** Two inequalities suffice. First, $\partial f/\partial\mu=f(1-f)/kT\le f/kT$, so

$$\frac{dn}{d\mu}=\int D\,\frac{\partial f}{\partial\mu}\,dE\le\frac{n}{kT}.$$

Second, $f$ depends on $E-\mu$, so $\partial f/\partial\mu=-\partial f/\partial E$. Integrating by parts, with $D$ continuous at the edge and $Df$ zero at both ends,

$$\frac{dn}{d\mu}=\int D'f\,dE=\frac1W\int_{-\infty}^{0}Df\,dE\le\frac nW .$$

Here $D'=D/W$ in the tail and $D'=0$ in the band. Together they give $S\ge\max(kT,W)$, and since the charge term in the swing is positive,

$$SS\ge \frac{m\ln10}{q}\max(kT,W).$$

Temperature can blur the edge, but it cannot make the relative rise of the density steeper than the steepest relative rise of the density of states. The second inequality needs just $D'\le D/W$, so it holds for any continuous edge whose logarithmic slope nowhere exceeds $1/W$.

**Q.** A bound is not a plateau. The actual swing might lie far above it.

**A.** That requires the density itself. Put $\theta=kT/W$, $z=e^{\mu/kT}$ and $u=e^{E/kT}$. Then $dE=kT\,du/u$, $e^{E/W}=u^\theta$ and $f=z/(z+u)$. The band contributes $D_0kT\ln(1+z)$, so

$$\frac{n}{D_0kT}=\int_0^1u^{\theta-1}\frac{z}{z+u}\,du+\ln(1+z).$$

Take $0<\theta<1$ and $z<1$. Extend the integral to infinity and subtract the excess. With $u=zt$ and then $t=e^x$, the extended integral is

$$z^\theta J,\qquad J=\int_0^\infty\frac{t^{\theta-1}}{1+t}dt=\int_{-\infty}^{\infty}\frac{e^{\theta x}}{1+e^x}dx .$$

To find $J$, integrate around the strip between $\operatorname{Im}x=0$ and $2\pi$. The upper line repeats the integrand times $e^{2\pi i\theta}$, the distant ends vanish for $0<\theta<1$, and the pole at $x=i\pi$ has residue $-e^{i\pi\theta}$. Hence $J(1-e^{2\pi i\theta})=-2\pi i\,e^{i\pi\theta}$, or $J=\pi/\sin\pi\theta$.

In the excess, $u>1>z$, so $z/(z+u)=\sum_{k\ge1}(-1)^{k-1}(z/u)^k$, and

$$\int_1^\infty u^{\theta-1}\frac{z}{z+u}du=\sum_{k\ge1}(-1)^{k-1}\frac{z^k}{k-\theta}.$$

The band term is $\ln(1+z)=\sum_{k\ge1}(-1)^{k-1}z^k/k$. Since $1/k-1/(k-\theta)=-\theta/[k(k-\theta)]$,

$$\frac{n}{D_0kT}=\frac{\pi z^\theta}{\sin\pi\theta}-\sum_{k\ge1}(-1)^{k-1}\frac{\theta z^k}{k(k-\theta)} .$$

At fixed $z$ both sides are analytic in $\theta$ for $\operatorname{Re}\theta>0$, apart from the integers, so the formula also holds for noninteger $\theta>1$.

**Q.** Where is the plateau in that formula?

**A.** In the first term, because $z^\theta=e^{\mu/W}$ contains no temperature. Deep below threshold $z\ll1$, and the smaller power of $z$ wins:

$$n\simeq D_0W\frac{\pi\theta}{\sin\pi\theta}\,e^{\mu/W}\quad(kT<W),\qquad
n\simeq D_0kT\frac{\theta}{\theta-1}\,e^{\mu/kT}\quad(kT>W).$$

The first gives $S\to W$, the second $S\to kT$. The bound is therefore approached on both sides of $kT=W$. When the channel charge is also small, the swing on the cold side is

$$SS\simeq \frac{m\ln10}{q}\,W .$$

The change reflects where the electrons sit. In the product $D_0e^{E/W}f$, the factor $f$ falls as $e^{-E/kT}$ above $\mu$. If $kT>W$, the rising density of states wins and the electrons gather near the band edge, which they reach by thermal excitation. If $kT<W$, the Fermi factor wins and they gather around $\mu$. Moving $\mu$ then uncovers tail states at the rate $1/W$.

**Q.** How sharp is the turn? Both expressions for $n$ diverge at $kT=W$.

**A.** The divergences belong to the separate terms and cancel in the sum. At $\theta=1$ the integral is elementary:

$$\frac{n}{D_0kT}=z\ln\frac{1+z}{z}+\ln(1+z)\simeq z(1-\ln z).$$

Its derivative with respect to $\ln z$ is $-z\ln z$. As $d\mu=kT\,d\ln z$,

$$S\simeq kT\,\frac{1-\ln z}{-\ln z}=W\left(1+\frac{kT}{|\mu|}\right).$$

The turn is thus rounded, by an amount that shrinks slowly with depth.

On the cold side keep the two leading terms, $Az^\theta-Bz$, with $A=\pi/\sin\pi\theta$ and $B=\theta/(1-\theta)$. With $r=(B/A)z^{1-\theta}$,

$$S=kT\frac{Az^\theta-Bz}{\theta Az^\theta-Bz}=W\frac{1-r}{1-r/\theta}\simeq W\left[1+r\,\frac{1-\theta}{\theta}\right].$$

Because $B(1-\theta)/\theta=1$, this becomes

$$S\simeq W\left[1+\frac{\sin\pi\theta}{\pi}\,e^{\mu(1/kT-1/W)}\right].$$

With $\mu<0$ and $kT<W$ the exponent is negative, and its size grows on cooling. The correction is positive, as the bound demands.

**Q.** Put in numbers for a device someone might build.

**A.** I take rough values in the regime of a monolayer MoS2 transistor with a high-permittivity top gate: effective mass 0.5 electron masses, spin-valley degeneracy 4 and $W=10$ meV. The top insulator is 10 nm thick with relative permittivity 16; the back insulator is 300 nm of SiO2 with permittivity 3.9.

The band density of states is $D_0=4m^*/(2\pi\hbar^2)=4.18\times10^{14}$ eV$^{-1}$cm$^{-2}$, where $m^*$ is the mass. The parallel-plate formula gives $C_{ox}=1.417$ and $C_b=0.0115$ µF/cm², so $m=1.008$. The plateau and the crossover temperature are

$$\frac{m\ln10\,W}{q}=1.008\times2.303\times10\ \text{mV}=23.2\ \text{mV/decade},\qquad \frac Wk=116\ \text{K}.$$

At $n=10^9$ cm$^{-2}$ the channel-charge term $\ln10\,qn/C_{ox}$ adds 0.26 mV/decade. The table holds this density fixed. I integrated $Df$ numerically, found $\mu$ by root search, and obtained $S$ from the integral for $dn/d\mu$. The last column is $m\ln10\,kT/q$.

| $T$ (K) | $\mu$ (meV) | $S$ (meV) | $SS$ (mV/dec) | thermal |
|---|---|---|---|---|
| 300 | −252.7 | 25.85 | 60.3 | 60.0 |
| 150 | −129.7 | 13.12 | 30.7 | 30.0 |
| 116 | −108.0 | 10.92 | 25.6 | 23.2 |
| 77 | −92.1 | 10.03 | 23.5 | 15.4 |
| 20 | −83.9 | 10.00 | 23.5 | 4.0 |
| 4.2 | −83.4 | 10.00 | 23.5 | 0.84 |

At 116 K the marginal formula gives $S=10(1+10/108)=10.9$ meV, which accounts for the rounding. At 77 K the swing is already within 0.1 mV/decade of its cold value. At 4.2 K it is about 28 times the thermal limit.

**Q.** You chose a very small density. Does the plateau survive at larger currents?

**A.** On the cold side $S=W$ gives

$$SS=\ln10\left[\frac{mW}{q}+\frac{qn}{C_{ox}}\right].$$

The terms are equal at $n=mC_{ox}W/q^2$, here about $9\times10^{10}$ cm$^{-2}$. The plateau needs densities well below that. At the other end, a channel 1 µm long and 10 µm wide holds 100 electrons at $10^9$ cm$^{-2}$. Two decades lower it holds one, and a smooth average density no longer describes it.

The current remains appreciable. With $b=50$ cm²/Vs and 1 mV on the drain,

$$I\simeq qnbV_d\times\frac{\text{width}}{\text{length}}\approx80\ \text{pA}.$$

**Q.** One millivolt is tiny. What does an ordinary drain voltage do?

**A.** Let the local Fermi level $F$ fall by $qV_d$ from source to drain, while the small channel charge leaves the band edge uniform. The current per width is $bn\,|dF/dx|$. It is constant along the channel, so integrating over the length gives

$$I\propto\int_{\mu-qV_d}^{\mu}n(F)\,dF .$$

Its derivative is proportional to $n(\mu)-n(\mu-qV_d)=\int (dn/dF)\,dF$ over the same interval. The earlier inequalities hold at each $F$, so the slope energy of the current also satisfies the bound. On the plateau $n(F)=n(\mu)e^{(F-\mu)/W}$, and

$$I\propto n(\mu)\,W\left(1-e^{-qV_d/W}\right).$$

The drain factor does not contain $\mu$, so the slope energy is unchanged, and with negligible channel charge so is the swing. At 50 mV and 4.2 K the slope energy is still 10.00 meV. Drain control of the barrier in a short channel is outside this argument.

**Q.** Now drop the convenient mobility. What if deep tail states conduct worse?

**A.** Multiply the tail part of $s(E)$ by $e^{E/\lambda}$, where $\lambda$ is the energy over which the mobility decays. Since $N(E)=D_0We^{E/W}$ in the tail,

$$s(E)=qbD_0W\,e^{E/w},\qquad \frac1w=\frac1W+\frac1\lambda .$$

For $kT<w$ and deep $\mu$, this form may be extended to all energies, because the resulting error scales as $e^{\mu/kT}\ll e^{\mu/w}$. Integrating by parts and using $J$ with $\theta$ replaced by $kT/w$,

$$\sigma\simeq qbD_0W\,\frac1w\int e^{E/w}f\,dE
=qbD_0W\,\frac{\pi kT/w}{\sin(\pi kT/w)}\,e^{\mu/w}.$$

The conductivity now has slope energy $w$. The density still has $W$, so the swing is $\ln10\,(w/q)(m+C_q/C_{ox})$ with $C_q=q^2n/W$.

For $\lambda=30$ meV, $w=7.5$ meV. At the same Fermi level and 4.2 K, the swing drops to 17.6 mV/decade and the conductivity to 6.2% of its constant-mobility value. The plateau measures the width of the conducting tail, which can be narrower than the tail in the density of states.

**Q.** And if the tail does not conduct at all?

**A.** Then there is no plateau at $W$. Let only the band electrons carry current, with mobility $b$: $s=0$ below the edge and $s=qbD_0E$ above it. This is not the limit $\lambda\to0$ of the previous form, which would keep a step $qbD_0W$ at the edge. Integration by parts now gives $\sigma=qbD_0kT\ln(1+z)$, whose slope energy is

$$S_c=kT\,\frac{(1+z)\ln(1+z)}{z}.$$

This is close to $kT$ for $z\ll1$. The tail still stores charge, however. At a few kelvin and below, keeping the same conductance as before requires $\mu$ near the band edge, where $C_q$ approaches $q^2D_0$, about 47 times $C_{ox}$; it is about 39 times $C_{ox}$ at 4.2 K, 46 at 1 K and 47 at 0.1 K. The swing is $\ln10\,(S_c/q)(m+C_q/C_{ox})$:

- At 4.2 K it is about 34 mV/decade.
- At 1 K it is 9.4 mV/decade.
- At 0.1 K it is 1.1 mV/decade.

At 4.2 K the immobile tail gives a larger swing than the conducting one. A large swing at one low temperature therefore does not show that the tail conducts. The temperature dependence separates the two cases, but only if it is followed far enough down. At this conductance the swing with an immobile tail is about 25 mV/decade at 116 K and 24 at 77 K, nearly the same as with a conducting tail. It then rises to a maximum of about 68 mV/decade near 18 K, because $\mu$ approaches the edge and the tail stores more charge, and falls on further cooling. The fall ends when the band electrons become degenerate. With $n_c=10^9$ cm$^{-2}$ the band density that carries the current, $S_c\to n_c/D_0=2.4$ µeV, which leaves about 0.3 mV/decade. That remnant is set by the chosen current and the quantum capacitance.

**Q.** Which case is physically credible 83 meV below the edge?

**A.** Isolated localized states could not supply the assumed mobility by direct tunnelling. At $10^9$ cm$^{-2}$ the occupied states are about $n^{-1/2}=316$ nm apart. Empty states within about $W$ above $\mu$ are similarly sparse, since $D(\mu)W\simeq n$ on the cold side. A state at this depth decays over $\hbar/\sqrt{2m^*|\mu|}=0.96$ nm. The factor $e^{-2\times316/0.96}$ suppresses tunnelling between neighbours by about 287 decades. If the electrons must first be excited to the band, the immobile case applies. Thermally assisted hops through shallower, denser tail states are a further possibility that this model does not treat.

A constant $b$ is therefore a phenomenological statement that the tail states form connected paths. Smooth disorder, with low-lying regions that run from source to drain, might provide them; that is a conjecture here. Direct source-drain tunnelling is no substitute in this device: over 1 µm the same estimate gives a suppression of 909 decades.

**Q.** How far should I trust 23 mV/decade for a real MoS2 transistor?

**A.** As the consequence of $W=10$ meV and a conducting tail, not as a prediction for a given film. The mass, permittivity and mobility are ordinary rough values, while $W$ depends on the disorder. At $W=30$ meV the plateau would be 70 mV/decade and the crossover 348 K, so the device would already be close to the plateau at room temperature. Interface traps are another departure. A uniform trap density of $10^{12}$ eV$^{-1}$cm$^{-2}$ that follows the gate sweep adds $q^2D_{it}$ to the capacitance and raises the 4.2 K swing from 23.5 to 26.1 mV/decade; ten times as many would give about 50. With a conducting tail, a spin splitting of 3 meV leaves $S$ at 10.00 meV, since it adds a second tail of the same width. Contact barriers, which can dominate cold devices, are not included. Nor is slow exchange between tail and contacts, which can make the measured swing depend on sweep rate when the sweep and the exchange take comparable times.

**Q.** Is the exponential form essential, or would any tail do?

**A.** A plateau that is the same at every depth needs a constant logarithmic slope. At zero temperature $n=N(\mu)$ and $dn/d\mu=D(\mu)$, so $S=N(\mu)/D(\mu)$ for any edge with conductivity proportional to $N$. For the exponential tail this ratio is $W$.

For a Gaussian tail, $D=D_0e^{-E^2/2g^2}$ below the edge, set $E=\mu-y$ with $y>0$. When $|\mu|\gg g$, the term $y^2/2g^2$ in the exponent is negligible where the integrand matters, and

$$N(\mu)\simeq D(\mu)\int_0^\infty e^{-|\mu|y/g^2}dy=D(\mu)\frac{g^2}{|\mu|}.$$

So $S\simeq g^2/|\mu|$. Cooling still produces saturation at a fixed Fermi level, but the saturated swing falls as the channel is turned further off. A plateau that stays level over several decades of current, with channel charge negligible, is what distinguishes the exponential conducting tail from this case.
